# Why missing contacts and bridges form opposing cliffs against contact size: test program

```python
# Result under test: for a failure A decided by Poisson photon absorption,
#   d ln P(A) / d ln(dose) = E[N | A] - E[N],
# so missing contacts (photon shortage) and bridges (photon surplus) form
# opposing cliffs against contact size when the size is set by dose.
# Symbols: N absorbed photons in a voxel, mu its mean, m photons needed to
# develop the voxel, CD contact width between the points where mu = m
# (a contour of the mean image, not the average printed width),
# pitch the contact period,
# c optical modulation, c_v modulation after averaging over the voxel.
# Missing: hole-centre voxel has N <= m-1. Bridge: mid-gap voxel has N >= m.
# These one-voxel events are stand-ins for the defects: closing a hole or
# spanning a gap takes several voxels, which changes both the probabilities
# and the slopes strongly.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammainc, gammaincc
from scipy.stats import poisson

pitch, c, side, m = 40.0, 0.6, 6.0, 100      # nm, -, nm, photons
wavelength, thickness, absorption = 13.5, 30.0, 0.005   # nm, nm, 1/nm
acid_yield, particle_prob, limit_prob = 3, 1e-10, 1e-9
c_v = c * np.sin(np.pi * side / pitch) / (np.pi * side / pitch)
counts = np.arange(0, 1500)


def p_missing(mu, need=m):
    return gammaincc(need, mu)               # P(N <= need-1)


def p_bridge(mu, need=m):
    return gammainc(need, mu)                # P(N >= need)


def means(cd, need=m):
    b = 1 + c_v * np.cos(np.pi * cd / pitch)
    return need * (1 + c_v) / b, need * (1 - c_v) / b


def dose_slope(cd):
    phase = np.pi * cd / pitch
    return np.pi / pitch * c_v * np.sin(phase) / (1 + c_v * np.cos(phase))


def failing_population(weights, mu):
    """Failure probability and E[N|A]-mu by explicit sum over counts."""
    joint = poisson.pmf(counts, mu) * weights
    total = joint.sum()
    return total, (joint * (counts - mu)).sum() / total


def log_slope(prob, mu, h=1e-4):
    """Central difference of ln P against ln(dose)."""
    return (np.log(prob(mu * np.exp(h))) - np.log(prob(mu * np.exp(-h)))) / (2 * h)


def rate(n, mu):
    return n * np.log(n / mu) - n + mu


def slope_cap(prob, mu, sign):
    """Largest photon deviation allowed by the rarity of the event."""
    ends = (1e-9, mu) if sign < 0 else (mu, 30 * mu)
    return brentq(lambda n: rate(n, mu) + np.log(prob), *ends) - mu


# Voxel means by quadrature of the optical image
nodes, node_weights = np.polynomial.legendre.leggauss(12)


def voxel_image(x0, y0):
    x = x0 + side / 2 * nodes[:, None]
    y = y0 + side / 2 * nodes[None, :]
    k = 2 * np.pi / pitch
    image = (1 + c * np.cos(k * x)) * (1 + c * np.cos(k * y))
    return node_weights @ image @ node_weights / 4


def means_from_image(cd):
    scale = m / voxel_image(cd / 2, 0)
    return scale * voxel_image(0, 0), scale * voxel_image(pitch / 2, 0)


for cd in (18.0, 22.0, 27.0):
    assert np.allclose(means(cd), means_from_image(cd), rtol=1e-10)

# Best size: smallest summed failure probability
best = minimize_scalar(
    lambda cd: np.log(p_missing(means(cd)[0]) + p_bridge(means(cd)[1])),
    bounds=(18, 28), method="bounded", options={"xatol": 1e-9}).x
mu_h, mu_g = means(best)
low = (counts <= m - 1).astype(float)
high = (counts >= m).astype(float)
pm, dev_m = failing_population(low, mu_h)
pb, dev_b = failing_population(high, mu_g)
assert np.isclose(pm, p_missing(mu_h), rtol=1e-8)
assert np.isclose(pb, p_bridge(mu_g), rtol=1e-8)

# Exact identity and photon-margin bounds, at several sizes
for cd in (19.0, 21.0, best, 25.0):
    h_mean, g_mean = means(cd)
    short = failing_population(low, h_mean)[1]
    surplus = failing_population(high, g_mean)[1]
    assert np.isclose(log_slope(p_missing, h_mean), short, rtol=1e-5)
    assert np.isclose(log_slope(p_bridge, g_mean), surplus, rtol=1e-5)
    k = m - 1
    assert h_mean - k <= -short <= h_mean - k + k / (h_mean - k)
    assert m - g_mean <= surplus <= m - g_mean + g_mean / (m + 1 - g_mean)

# Leading tail formulas; neglected terms are of relative order 1/m
k = m - 1
lead_m = np.exp(-rate(k, mu_h)) / (np.sqrt(2 * np.pi * k) * (1 - k / mu_h))
lead_b = np.exp(-rate(m, mu_g)) / (np.sqrt(2 * np.pi * m) * (1 - mu_g / (m + 1)))
assert abs(lead_m / pm - 1) < 0.05 and abs(lead_b / pb - 1) < 0.05

# Slopes against size, starting from the image itself
step = 1e-3
up, down = means_from_image(best + step), means_from_image(best - step)
size_m = np.log(p_missing(up[0]) / p_missing(down[0])) / (2 * step)
size_b = np.log(p_bridge(up[1]) / p_bridge(down[1])) / (2 * step)
assert np.isclose(size_m, dev_m * dose_slope(best), rtol=1e-5)
assert np.isclose(size_b, dev_b * dose_slope(best), rtol=1e-5)
assert size_m < 0 < size_b
assert abs(pm * size_m + pb * size_b) < 1e-4 * pb * size_b

# Random acid yield: develop if acids >= acid_yield*m
acid_need = acid_yield * m
acid_low = gammaincc(acid_need, acid_yield * counts)
acid_high = gammainc(acid_need, acid_yield * counts)
pm_acid, dev_m_acid = failing_population(acid_low, mu_h)
pb_acid, dev_b_acid = failing_population(acid_high, mu_g)
for w, mu, dev in ((acid_low, mu_h, dev_m_acid), (acid_high, mu_g, dev_b_acid)):
    slope = log_slope(lambda q: failing_population(w, q)[0], mu)
    assert np.isclose(slope, dev, rtol=1e-5)
assert abs(dev_m_acid) < abs(dev_m) and dev_b_acid < dev_b
assert pm_acid > pm and pb_acid > pb

# Dose-independent particle defect added to missing contacts
cd_floor = 25.0
mu_floor = means(cd_floor)[0]
p_floor, dev_floor = failing_population(np.where(low > 0, 1.0, particle_prob), mu_floor)
slope_floor = log_slope(
    lambda q: particle_prob + (1 - particle_prob) * p_missing(q), mu_floor)
assert abs(slope_floor - dev_floor) < 1e-6 and abs(dev_floor) < 0.1

# Rarity caps the slope
cap_m, cap_b = slope_cap(pm, mu_h, -1), slope_cap(pb, mu_g, 1)
cap_m_acid = slope_cap(pm_acid, mu_h, -1)
cap_b_acid = slope_cap(pb_acid, mu_g, 1)
cap_floor = slope_cap(p_floor, mu_floor, -1)
for dev, cap in ((dev_m, cap_m), (dev_b, cap_b), (dev_m_acid, cap_m_acid),
                 (dev_b_acid, cap_b_acid), (dev_floor, cap_floor)):
    assert abs(dev) <= abs(cap)
assert dev_m_acid / cap_m_acid < dev_m / cap_m

# Failure decided by two overlapping windows built from three strips
strip_means, strip_max = (12.0, 20.0, 12.0), 18
grid = np.indices((strip_max + 1,) * 3)
closed = (grid[0] + grid[1] <= strip_max) & (grid[1] + grid[2] <= strip_max)


def strip_joint(scale):
    joint = closed.astype(float)
    for axis in range(3):
        joint = joint * poisson.pmf(grid[axis], scale * strip_means[axis])
    return joint


joint = strip_joint(1.0)
strip_dev = (joint * grid.sum(axis=0)).sum() / joint.sum() - sum(strip_means)
strip_slope = log_slope(lambda s: strip_joint(s).sum(), 1.0)
assert np.isclose(strip_slope, strip_dev, rtol=1e-5)

# Common failure compared with rare failure
mu_half = brentq(lambda q: p_missing(q) - 0.5, 50, 150)
dev_half = failing_population(low, mu_half)[1]
assert abs(dev_m) > 5 * abs(dev_half)


# Window where each failure is below the limit; effect of more photons
def window(need):
    left = brentq(lambda cd: np.log(p_missing(means(cd, need)[0], need) / limit_prob), 10, 38)
    right = brentq(lambda cd: np.log(p_bridge(means(cd, need)[1], need) / limit_prob), 10, 38)
    return left, right


win1, win2 = window(m), window(2 * m)
mu_h2, mu_g2 = means(best, 2 * m)
pm2, dev_m2 = failing_population((counts < 2 * m).astype(float), mu_h2)
pb2, dev_b2 = failing_population((counts >= 2 * m).astype(float), mu_g2)
assert win2[1] - win2[0] > win1[1] - win1[0] > 0
assert 1.8 < dev_m2 / dev_m < 2.1 and 1.8 < dev_b2 / dev_b < 2.1
assert 1.6 < np.log(pm2) / np.log(pm) < 2.0
assert 1.6 < np.log(pb2) / np.log(pb) < 2.0

# Cell-averaged incident dose at the wafer
photon_energy = const.h * const.c / (wavelength * 1e-9)
absorbed = 1 - np.exp(-absorption * thickness)


def dose(cd, need=m):
    per_voxel = means(cd, need)[0] / (1 + c_v) ** 2
    return per_voxel / (side ** 2 * absorbed) * photon_energy * 1e17


ln10 = np.log(10)
print(f"pitch {pitch:.0f} nm, voxel side {side:.0f} nm, threshold m = {m} photons")
print(f"wavelength {wavelength} nm, photon energy {photon_energy / const.e:.2f} eV")
print(f"film {thickness:.0f} nm, absorption {absorption * 1000:.0f} per um")
print(f"absorbed fraction {absorbed:.4f}")
print(f"optical modulation c {c}, voxel modulation c_v {c_v:.4f}")
print("CD (nm), dose (mJ/cm2), mean hole, mean gap, log10 Pmiss, log10 Pbridge")
for cd in range(20, 26):
    a, b = means(cd)
    print(f"{cd}  {dose(cd):.2f}  {a:.1f}  {b:.1f}  "
          f"{np.log10(p_missing(a)):.2f}  {np.log10(p_bridge(b)):.2f}")
print(f"best CD {best:.2f} nm at dose {dose(best):.2f} mJ/cm2")
print(f"mean photons there: hole {mu_h:.2f}, gap {mu_g:.2f}")
print(f"P missing {pm:.3e}, P bridge {pb:.3e}")
print(f"leading formulas: missing {lead_m:.3e}, bridge {lead_b:.3e}")
print(f"rate I: missing {rate(k, mu_h):.2f}, bridge {rate(m, mu_g):.2f}")
print(f"margins: hole mu-(m-1) {mu_h - k:.2f}, gap m-mu {m - mu_g:.2f} photons")
print(f"E[N|A]-mu: missing {dev_m:.2f}, bridge {dev_b:.2f} photons")
print(f"finite-difference dlnP/dlnE: missing {log_slope(p_missing, mu_h):.2f}, "
      f"bridge {log_slope(p_bridge, mu_g):.2f}")
print(f"caps set by rarity: missing {cap_m:.2f}, bridge {cap_b:.2f} photons")
print(f"dlnE/dCD {dose_slope(best):.5f} per nm")
print(f"CD change for +1 % dose, linear estimate {np.log(1.01) / dose_slope(best):.3f} nm")
print(f"slope in CD: missing {size_m / ln10:.3f}, bridge {size_b / ln10:.3f} decades/nm")
print(f"P factor for +1 % dose: missing {p_missing(1.01 * mu_h) / pm:.3f}, "
      f"bridge {p_bridge(1.01 * mu_g) / pb:.3f}")
print(f"50 % missing: mean {mu_half:.2f}, E[N|A]-mu {dev_half:.2f} photons")
print(f"window for each P < {limit_prob:.0e}: {win1[0]:.2f} to {win1[1]:.2f} nm, "
      f"width {win1[1] - win1[0]:.2f} nm")
print(f"doubled photons, same CD: dose {dose(best, 2 * m):.2f} mJ/cm2")
print(f"  P missing {pm2:.3e}, P bridge {pb2:.3e}")
print(f"  E[N|A]-mu: missing {dev_m2:.2f}, bridge {dev_b2:.2f} photons")
print(f"  window {win2[0]:.2f} to {win2[1]:.2f} nm, width {win2[1] - win2[0]:.2f} nm")
print(f"acid noise, mean yield {acid_yield} per photon, threshold {acid_need} acids")
print(f"  P missing {pm_acid:.3e}, P bridge {pb_acid:.3e}")
print(f"  E[N|A]-mu: missing {dev_m_acid:.2f}, bridge {dev_b_acid:.2f} photons")
print(f"  caps: missing {cap_m_acid:.2f}, bridge {cap_b_acid:.2f} photons")
print(f"particle floor {particle_prob:.0e} at CD {cd_floor:.0f} nm: total P {p_floor:.3e}")
print(f"  E[N|A]-mu {dev_floor:.2e} photons, cap {cap_floor:.2f} photons")
print(f"overlapping windows, strip means {strip_means}, at most {strip_max} per window")
print(f"  P {joint.sum():.3e}, slope {strip_slope:.4f}, E[N|A]-E[N] {strip_dev:.4f}")
print("all assertions hold")
```

Printed output:

```
pitch 40 nm, voxel side 6 nm, threshold m = 100 photons
wavelength 13.5 nm, photon energy 91.84 eV
film 30 nm, absorption 5 per um
absorbed fraction 0.1393
optical modulation c 0.6, voxel modulation c_v 0.5780
CD (nm), dose (mJ/cm2), mean hole, mean gap, log10 Pmiss, log10 Pbridge
20  18.60  157.8  42.2  -6.47  -13.54
21  19.48  165.3  44.2  -7.76  -12.38
22  20.44  173.5  46.4  -9.27  -11.21
23  21.50  182.4  48.8  -11.01  -10.05
24  22.64  192.1  51.4  -13.02  -8.90
25  23.88  202.6  54.2  -15.32  -7.79
best CD 22.74 nm at dose 21.22 mJ/cm2
mean photons there: hole 180.05, gap 48.14
P missing 2.887e-11, P bridge 4.500e-11
leading formulas: missing 2.931e-11, bridge 4.539e-11
rate I: missing 21.83, bridge 21.24
margins: hole mu-(m-1) 81.05, gap m-mu 51.86 photons
E[N|A]-mu: missing -82.21, bridge 52.74 photons
finite-difference dlnP/dlnE: missing -82.21, bridge 52.74
caps set by rarity: missing -84.98, bridge 55.31 photons
dlnE/dCD 0.05060 per nm
CD change for +1 % dose, linear estimate 0.197 nm
slope in CD: missing -1.807, bridge 1.159 decades/nm
P factor for +1 % dose: missing 0.437, bridge 1.686
50 % missing: mean 99.67, E[N|A]-mu -7.97 photons
window for each P < 1e-09: 21.83 to 23.91 nm, width 2.08 nm
doubled photons, same CD: dose 42.43 mJ/cm2
  P missing 1.232e-20, P bridge 1.911e-20
  E[N|A]-mu: missing -162.29, bridge 104.62 photons
  window 18.60 to 27.81 nm, width 9.21 nm
acid noise, mean yield 3 per photon, threshold 300 acids
  P missing 4.749e-09, P bridge 1.656e-08
  E[N|A]-mu: missing -64.95, bridge 37.32 photons
  caps: missing -76.40, bridge 47.15 photons
particle floor 1e-10 at CD 25 nm: total P 1.000e-10
  E[N|A]-mu -5.01e-04 photons, cap -88.57 photons
overlapping windows, strip means (12.0, 20.0, 12.0), at most 18 per window
  P 8.123e-04, slope -19.6856, E[N|A]-E[N] -19.6856
all assertions hold
```
